# Chalker-Coddington Transfer Matrices and Effective Plateau-Transition Exponents: verification in Python

```python
"""Chalker-Coddington network: transfer-matrix scaling at the plateau transition.

Result under test: Gamma(x,M) = M*gamma obeys
    Gamma(x,M) - Gamma(0,M) = F(x*M**(1/nu)*exp(c*M**(-y)/2)), F even,
where gamma is the smallest positive Lyapunov exponent per node column,
M is the number of channels, x the distance from the symmetric point,
nu the localization exponent, y > 0 the decay power of an irrelevant
correction and c its amplitude. Even channels run right, odd ones left.
Node amplitudes: t^2 = 1/(1+exp(-2x)), r^2 = 1-t^2; t and r are exchanged
on the second sublattice. Lengths are in channel spacings.
For M=2 the exact result is Gamma = ln(2*cosh(x)).
Narrow strips give effective exponents; nu=2.6 is tested as a hypothesis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import least_squares

rng = np.random.default_rng(20417)
QR_INTERVAL = 16


def node_amplitudes(x):
    return 1/np.sqrt(1+np.exp(-2*x)), 1/np.sqrt(1+np.exp(2*x))


def advance(even, odd, t, r, sublattice, phase_even, phase_odd):
    """Carry amplitudes through one node column and the links after it."""
    tau, rho = (t, r) if sublattice == 0 else (r, t)
    partner = even if sublattice == 0 else np.roll(even, -1, axis=-2)
    new_even = (partner-rho*odd)*(phase_even/tau)
    new_odd = (odd-rho*partner)*(phase_odd/tau)
    if sublattice == 1:
        new_even = np.roll(new_even, 1, axis=-2)
    return new_even, new_odd


def lyapunov(width, x_values, columns, replicas, vectors=None):
    """Exponents per column, shape (x, replica, vector); same phases for all x."""
    half = width//2
    count = half if vectors is None else vectors
    x_values = np.asarray(x_values, dtype=float)
    t, r = node_amplitudes(x_values)
    t = t.astype(complex)[:, None, None, None]
    r = r.astype(complex)[:, None, None, None]
    start = (rng.normal(size=(replicas, width, count))
             + 1j*rng.normal(size=(replicas, width, count)))
    start = np.linalg.qr(start)[0]
    basis = np.repeat(start[None], len(x_values), axis=0)
    burn_blocks = -(-10*width//QR_INTERVAL)
    blocks = columns//QR_INTERVAL
    logs = np.zeros((len(x_values), replicas, count))
    for block in range(burn_blocks+blocks):
        even, odd = basis[..., :half, :], basis[..., half:, :]
        phase = np.exp(2j*np.pi*rng.random((QR_INTERVAL, 2, replicas, half, 1)))
        for col in range(QR_INTERVAL):
            even, odd = advance(even, odd, t, r, col % 2,
                                phase[col, 0], phase[col, 1])
        basis, upper = np.linalg.qr(np.concatenate((even, odd), axis=-2))
        if block >= burn_blocks:
            logs += np.log(np.abs(np.diagonal(upper, axis1=-2, axis2=-1)))
    return logs/(blocks*QR_INTERVAL)


# Saddle transmission from direct integration of the inverted oscillator.
def saddle_transmission(energy, edge=12.0):
    def slope(s, psi):
        return [psi[1], -(s*s+2*energy)*psi[0]]
    k = np.sqrt(edge**2+2*energy)
    damping = edge/(2*k*k)
    psi0 = 1/np.sqrt(k)
    answer = solve_ivp(slope, (edge, -edge),
                       np.array([psi0, (1j*k-damping)*psi0], dtype=complex),
                       method="DOP853", rtol=1e-9, atol=1e-11)
    psi, derivative = answer.y[:, -1]
    incoming = 0.5*(psi+(derivative-damping*psi)/(1j*k))
    return 1/(k*abs(incoming)**2)


saddle_numeric = saddle_transmission(0.2)
saddle_formula = 1/(1+np.exp(-2*np.pi*0.2))
assert abs(saddle_numeric-saddle_formula) < 1e-3
assert abs(saddle_transmission(-0.15)-1/(1+np.exp(2*np.pi*0.15))) < 1e-3


# Whole-network scattering equations against the transfer-matrix product.
def compare_scattering(width=4, length=6, x=0.3):
    half = width//2
    t, r = node_amplitudes(x)
    phase = np.exp(2j*np.pi*rng.random((length, 2, half, 1)))
    identity = np.eye(width, dtype=complex)
    even, odd = identity[0::2], identity[1::2]
    unknowns = (length+1)*width
    equations = np.eye(unknowns, dtype=complex)
    source = np.zeros((unknowns, half), dtype=complex)
    for i in range(half):
        source[2*i, i] = 1
    for col in range(length):
        even, odd = advance(even, odd, t, r, col % 2,
                            phase[col, 0], phase[col, 1])
        tau, rho = (t, r) if col % 2 == 0 else (r, t)
        for i in range(half):
            p = 2*i if col % 2 == 0 else (2*i+2) % width
            q = 2*i+1
            left_p, left_q = col*width+p, col*width+q
            right_p, right_q = (col+1)*width+p, (col+1)*width+q
            dp, dq = phase[col, 0, i, 0], phase[col, 1, i, 0]
            equations[right_p, left_p] -= dp*tau
            equations[right_p, right_q] += dp*rho*np.conj(dq)
            equations[left_q, left_p] -= rho
            equations[left_q, right_q] -= tau*np.conj(dq)
    amplitudes = np.linalg.solve(equations, source)
    direct = amplitudes[length*width:][0::2]
    reflected = amplitudes[:width][1::2]
    transferred = even[:, 0::2]-even[:, 1::2] @ np.linalg.solve(
        odd[:, 1::2], odd[:, 0::2])
    flux_matrix = direct.conj().T @ direct+reflected.conj().T @ reflected
    return (np.max(abs(direct-transferred)),
            np.max(abs(flux_matrix-np.eye(half))), np.sum(abs(direct)**2))


scatter_error, flux_error, conductance = compare_scattering()
assert scatter_error < 1e-9 and flux_error < 1e-9

# Pairing of exponents and evenness in x.
spectrum = lyapunov(4, [0.3], 3200, 40, vectors=4)[0].mean(axis=0)
assert np.max(abs(spectrum+spectrum[::-1])) < 0.01
assert spectrum[1] > 0.02
mirror = 4*lyapunov(4, [-0.5, 0.5], 3200, 40)[:, :, -1]
mirror_difference = mirror[1]-mirror[0]
mirror_error = mirror_difference.std(ddof=1)/np.sqrt(40)
assert abs(mirror_difference.mean()) < 5*mirror_error

# Main strips: even differences at small x, and a wide range for comparison.
replicas = 40
column_count = {2: 4800, 4: 5600, 8: 5600, 16: 4800, 32: 2400}
gamma_zero, gamma_zero_error = {}, {}
near_x, near_mean, near_cov = {}, {}, {}
wide_x, wide_mean, wide_cov = {}, {}, {}
for width, columns in column_count.items():
    scale = (width/2)**(-0.4)
    x_values = scale*np.array([0, 0.325, -0.325, 0.65, -0.65, 1.2])
    samples = width*lyapunov(width, x_values, columns, replicas)[:, :, -1]
    gamma_zero[width] = samples[0].mean()
    gamma_zero_error[width] = samples[0].std(ddof=1)/np.sqrt(replicas)
    near = np.array([(samples[1]+samples[2])/2,
                     (samples[3]+samples[4])/2])-samples[0]
    wide = np.array([samples[3], samples[5]])-samples[0]
    near_x[width], wide_x[width] = x_values[[1, 3]], x_values[[3, 5]]
    near_mean[width], wide_mean[width] = near.mean(axis=1), wide.mean(axis=1)
    near_cov[width] = np.cov(near)/replicas
    wide_cov[width] = np.cov(wide)/replicas
    if width == 2:
        error = samples.std(axis=1, ddof=1)/np.sqrt(replicas)
        exact = np.log(2*np.cosh(x_values))
        assert np.all(abs(samples.mean(axis=1)-exact) < 5*error)

exact_near = np.log(np.cosh(near_x[2]))
assert np.all(abs(near_mean[2]-exact_near) < 5*np.sqrt(np.diag(near_cov[2])))
assert abs(gamma_zero[16]-np.log(2)) > 3*gamma_zero_error[16]


def fit_scaling(values, sizes, y=None, fixed_inverse=None,
                grid=near_x, covariance=near_cov):
    """Return 1/nu, its statistical error, chi-squared and c."""
    whitening = {m: np.linalg.inv(np.linalg.cholesky(covariance[m]))
                 for m in sizes}

    def unpack(p):
        inverse = p[2] if fixed_inverse is None else fixed_inverse
        c = p[-1] if y is not None else 0.0
        return inverse, c

    def residual(p):
        inverse, c = unpack(p)
        parts = []
        for m in sizes:
            shift = 0 if y is None else c*(m**(-y)-8**(-y))/2
            z = grid[m]*(m/8)**inverse*np.exp(shift)
            parts.append(whitening[m] @ (p[0]*z**2+p[1]*z**4-values[m]))
        return np.concatenate(parts)

    initial = [1.0, -0.2]
    if fixed_inverse is None:
        initial.append(0.4)
    if y is not None:
        initial.append(0.0)
    answer = least_squares(residual, initial, method="lm", xtol=1e-12,
                           ftol=1e-12, gtol=1e-12, max_nfev=4000)
    inverse, c = unpack(answer.x)
    error = 0.0
    if fixed_inverse is None:
        error = np.sqrt(np.linalg.inv(answer.jac.T @ answer.jac)[2, 2])
    return inverse, error, 2*answer.cost, c


# Noise-free synthetic data from a non-polynomial scaling function.
true_nu, true_y, true_c = 2.6, 0.4, 0.3
synthetic = {}
for m in (4, 8, 16, 32):
    z = (0.7*near_x[m]*(m/2)**(1/true_nu)
         * np.exp(true_c*m**(-true_y)/2))
    synthetic[m] = np.log(np.cosh(z))
synthetic_pair = fit_scaling(synthetic, (8, 32))[0]
drift_formula = (1/true_nu+true_c*(32**(-true_y)-8**(-true_y))
                 / (2*np.log(4)))
assert abs(synthetic_pair-drift_formula) < 0.01
synthetic_full = fit_scaling(synthetic, (4, 8, 16, 32), y=true_y)[0]
assert abs(1/synthetic_full-true_nu) < 0.1

sizes = (4, 8, 16, 32)
plain = fit_scaling(near_mean, sizes)
wide_fit = fit_scaling(wide_mean, sizes, grid=wide_x, covariance=wide_cov)
assert abs(plain[0]-3/4) > 5*plain[1]  # classical percolation has nu=4/3

# Is nu=2.6 with a slow correction excluded by the wider strips?
wider = (8, 16, 32)
free_slow = fit_scaling(near_mean, wider, y=0.4)
held_slow = fit_scaling(near_mean, wider, y=0.4, fixed_inverse=1/2.6)
chi2_rise = held_slow[2]-free_slow[2]
assert chi2_rise < 16  # four standard deviations for one parameter

# Rough GaAs scales and effects omitted by the network.
field, temperature, potential_mev, period_nm = 5.0, 0.1, 1.0, 200.0
mass_ratio, permittivity, g_factor = 0.067, 12.9, 0.44
magnetic_nm = np.sqrt(const.hbar/(const.e*field))*1e9
q = 2*np.pi*magnetic_nm/period_nm
energy_per_x = potential_mev*q*q/np.pi
cyclotron_mev = const.hbar*field/(mass_ratio*const.m_e)*1e3
thermal_mev = const.k*temperature/const.e*1e3
coulomb_mev = const.e/(4*np.pi*const.epsilon_0*permittivity
                       * magnetic_nm*1e-9)*1e3
zeeman_mev = g_factor*const.physical_constants["Bohr magneton"][0]*field/const.e*1e3
mixing_mev = (potential_mev*q)**2/cyclotron_mev
area_phase = 0.05*(period_nm**2/2)/magnetic_nm**2
channel_nm = period_nm/2

# Oscillator matrices test cyclotron averaging and the level-mixing element.
ladder = np.diag(np.sqrt(np.arange(1, 50)), 1)
positions, states = np.linalg.eigh((ladder+ladder.T)/np.sqrt(2))
cosine = (states*np.cos(q*positions)) @ states.T
sine = (states*np.sin(q*positions)) @ states.T
assert abs(cosine[0, 0]-np.exp(-q*q/4)) < 1e-10
assert abs(abs(sine[0, 1])/(q/np.sqrt(2))-1) < 0.05

localization = {}
for m in (16, 32):
    rate = lyapunov(m, [2.0], 1600, 20)[0, :, -1].mean()
    localization[m] = channel_nm/rate

print(f"Saddle T at E/(K l^2)=0.2: numeric {saddle_numeric:.5f}, formula {saddle_formula:.5f}")
print(f"Network test M=4, 6 columns, x=0.3: total transmission {conductance:.5f}")
print(f"Largest transfer/scattering difference: {scatter_error:.1e}")
print("M=4 exponents per column, x=0.3:", np.round(spectrum, 4))
print(f"Gamma(0.5)-Gamma(-0.5), M=4: {mirror_difference.mean():.4f} +/- {mirror_error:.4f}")
print(f"Independent strips per width: {replicas}; QR interval: {QR_INTERVAL} columns")
for m in column_count:
    print(f"M={m}: {column_count[m]} columns per strip, Gamma(0)={gamma_zero[m]:.4f}+/-{gamma_zero_error[m]:.4f}")
    entries = [f"x={x:.4f}: {d:.4f}+/-{e:.4f}" for x, d, e in
               zip(near_x[m], near_mean[m], np.sqrt(np.diag(near_cov[m])))]
    print("  even difference D  "+"; ".join(entries))
print(f"Exact M=2: Gamma(0)={np.log(2):.4f}, D={exact_near[0]:.4f} and {exact_near[1]:.4f}")
for pair in ((2, 8), (4, 16), (8, 32)):
    inverse, error, chi2, _ = fit_scaling(near_mean, pair)
    print(f"Pair {pair}: nu_eff={1/inverse:.3f}+/-{error/inverse**2:.3f}, chi2={chi2:.2f} (1 dof)")
for label, result, grid in (("small", plain, near_x), ("wide", wide_fit, wide_x)):
    print(f"M=4..32, {label} x range (x up to {grid[4][1]:.3f} at M=4), no correction:")
    print(f"  1/nu={result[0]:.4f}+/-{result[1]:.4f}, nu={1/result[0]:.3f}+/-{result[1]/result[0]**2:.3f}, chi2={result[2]:.2f} (5 dof)")
for y in (0.2, 0.4, 0.8):
    inverse, error, chi2, c = fit_scaling(near_mean, sizes, y=y)
    print(f"M=4..32, assumed y={y}: 1/nu={inverse:.3f}+/-{error:.3f}, c={c:.2f}, chi2={chi2:.2f} (4 dof)")
held_plain = fit_scaling(near_mean, sizes, fixed_inverse=1/2.6)
print(f"M=4..32, nu held at 2.6, no correction: chi2={held_plain[2]:.2f} (6 dof)")
print(f"M=8..32, y=0.4, free: 1/nu={free_slow[0]:.3f}+/-{free_slow[1]:.3f}, chi2={free_slow[2]:.2f} (2 dof)")
print(f"M=8..32, y=0.4, nu held at 2.6: c={held_slow[3]:.3f}, chi2={held_slow[2]:.2f} (3 dof)")
print(f"Rise in chi2 on holding nu at 2.6: {chi2_rise:.2f}")
print(f"Synthetic pair 1/nu: fit {synthetic_pair:.4f}, drift formula {drift_formula:.4f}")
print(f"Synthetic corrected fit: nu={1/synthetic_full:.3f}, input {true_nu:.3f}")
print(f"GaAs inputs (rough): B={field} T, T={temperature} K, U0={potential_mev} meV, period={period_nm} nm")
print(f"GaAs inputs (rough): m*/m={mass_ratio}, permittivity={permittivity}, |g|={g_factor}")
print(f"Magnetic length: {magnetic_nm:.2f} nm; channel spacing: {channel_nm:.0f} nm")
print(f"Energy per unit x: {energy_per_x:.4f} meV; offset at x=2: {2*energy_per_x:.4f} meV")
print(f"Strip localization length at x=2: M=16 {localization[16]:.0f} nm, M=32 {localization[32]:.0f} nm")
print(f"Thermal energy: {thermal_mev:.4f} meV = {thermal_mev/energy_per_x:.2f} units of x")
print(f"Cyclotron energy: {cyclotron_mev:.2f} meV; Coulomb energy: {coulomb_mev:.2f} meV")
print(f"Bare Zeeman splitting: {zeeman_mev:.3f} meV; level-mixing scale: {mixing_mev:.4f} meV")
print(f"Cyclotron averaging lowers U0 by {100*(1-np.exp(-q*q/4)):.1f} percent")
print(f"Saddle-height spread of 0.1 U0: {0.1*potential_mev/energy_per_x:.2f} units of x")
print(f"Plaquette-area spread of 5 percent: {area_phase:.2f} rad")
print("all assertions hold")
```

Running it gives:

```
Saddle T at E/(K l^2)=0.2: numeric 0.77846, formula 0.77845
Network test M=4, 6 columns, x=0.3: total transmission 0.00651
Largest transfer/scattering difference: 2.5e-15
M=4 exponents per column, x=0.3: [ 0.5062  0.2326 -0.2326 -0.5062]
Gamma(0.5)-Gamma(-0.5), M=4: -0.0028 +/- 0.0072
Independent strips per width: 40; QR interval: 16 columns
M=2: 4800 columns per strip, Gamma(0)=0.6940+/-0.0021
  even difference D  x=0.3250: 0.0503+/-0.0009; x=0.6500: 0.1985+/-0.0011
M=4: 5600 columns per strip, Gamma(0)=0.8257+/-0.0035
  even difference D  x=0.2463: 0.0650+/-0.0024; x=0.4926: 0.2593+/-0.0035
M=8: 5600 columns per strip, Gamma(0)=0.8462+/-0.0050
  even difference D  x=0.1867: 0.0786+/-0.0037; x=0.3733: 0.3106+/-0.0050
M=16: 4800 columns per strip, Gamma(0)=0.8455+/-0.0083
  even difference D  x=0.1415: 0.0772+/-0.0069; x=0.2829: 0.3379+/-0.0092
M=32: 2400 columns per strip, Gamma(0)=0.8541+/-0.0158
  even difference D  x=0.1072: 0.0798+/-0.0186; x=0.2144: 0.3223+/-0.0225
Exact M=2: Gamma(0)=0.6931, D=0.0519 and 0.1979
Pair (2, 8): nu_eff=1.770+/-0.024, chi2=0.03 (1 dof)
Pair (4, 16): nu_eff=2.003+/-0.041, chi2=1.37 (1 dof)
Pair (8, 32): nu_eff=2.410+/-0.132, chi2=0.01 (1 dof)
M=4..32, small x range (x up to 0.493 at M=4), no correction:
  1/nu=0.4920+/-0.0081, nu=2.032+/-0.033, chi2=20.14 (5 dof)
M=4..32, wide x range (x up to 0.909 at M=4), no correction:
  1/nu=0.5198+/-0.0043, nu=1.924+/-0.016, chi2=107.89 (5 dof)
M=4..32, assumed y=0.2: 1/nu=-0.053+/-0.135, c=-8.28, chi2=2.54 (4 dof)
M=4..32, assumed y=0.4: 1/nu=0.211+/-0.070, c=-3.21, chi2=2.78 (4 dof)
M=4..32, assumed y=0.8: 1/nu=0.343+/-0.039, c=-1.88, chi2=3.28 (4 dof)
M=4..32, nu held at 2.6, no correction: chi2=196.18 (6 dof)
M=8..32, y=0.4, free: 1/nu=-0.000+/-0.218, chi2=1.55 (2 dof)
M=8..32, y=0.4, nu held at 2.6: c=-0.853, chi2=4.82 (3 dof)
Rise in chi2 on holding nu at 2.6: 3.27
Synthetic pair 1/nu: fit 0.3645, drift formula 0.3646
Synthetic corrected fit: nu=2.600, input 2.600
GaAs inputs (rough): B=5.0 T, T=0.1 K, U0=1.0 meV, period=200.0 nm
GaAs inputs (rough): m*/m=0.067, permittivity=12.9, |g|=0.44
Magnetic length: 11.47 nm; channel spacing: 100 nm
Energy per unit x: 0.0414 meV; offset at x=2: 0.0827 meV
Strip localization length at x=2: M=16 125 nm, M=32 129 nm
Thermal energy: 0.0086 meV = 0.21 units of x
Cyclotron energy: 8.64 meV; Coulomb energy: 9.73 meV
Bare Zeeman splitting: 0.127 meV; level-mixing scale: 0.0150 meV
Cyclotron averaging lowers U0 by 3.2 percent
Saddle-height spread of 0.1 U0: 2.42 units of x
Plaquette-area spread of 5 percent: 7.60 rad
all assertions hold
```
